# Kramers' high-friction rate for hydrogen escape over a smooth barrier

## 1. Result

A particle of mass \(m\) sits in a potential well and is coupled to a thermal environment. The well has angular frequency \(\omega_w\). The barrier top lies \(E_b\) higher and has curvature \(-m\omega_b^2\). For strong friction and a high barrier, the escape rate is

\[
k=\frac{\omega_w\,\omega_b}{2\pi\gamma}\,e^{-\beta E_b},\qquad \beta=\frac1{k_BT}. \tag{1}
\]

Here \(\gamma\) is the friction coefficient divided by the mass, so it is a rate. The result requires

- \(\gamma\gg\omega_b\), so that motion across the barrier top is overdamped;
- \(\beta E_b\gg1\), so that escape is slow compared with relaxation in the well;
- classical motion, a smooth barrier and friction without memory.

Hydrogen in a solid can violate the first condition, as Section 9 illustrates. Sections 6 and 7 show what replaces (1) and where it fails. The algebra uses atomic units (\(\hbar=1\)); in numbers, frequencies and friction are quoted as \(\hbar\omega\) and \(\hbar\gamma\) in eV.

## 2. From the equation of motion to a density

The particle obeys

\[
m\ddot x=-V'(x)-m\gamma\dot x+\xi(t),\qquad \langle\xi(t)\xi(t')\rangle=\frac{2m\gamma}{\beta}\,\delta(t-t').
\]

In a short time \(dt\), the position changes by \(v\,dt\). The velocity changes by \(-(V'/m+\gamma v)dt\) on average, with variance \(2\gamma\,dt/(\beta m)\). The mean change of any smooth function \(g(x,v)\) is therefore

\[
\frac{d\langle g\rangle}{dt}=\Big\langle v\,\partial_xg-\Big(\frac{V'}m+\gamma v\Big)\partial_vg+\frac{\gamma}{\beta m}\partial_v^2g\Big\rangle .
\]

Writing the averages as integrals over the density \(f(x,v,t)\) and moving the derivatives onto \(f\) by parts gives

\[
\partial_tf=-v\,\partial_xf+\frac{V'}m\partial_vf+\gamma\,\partial_v\Big(vf+\frac1{\beta m}\partial_vf\Big). \tag{2}
\]

The Boltzmann density \(e^{-\beta H}\), with \(H=mv^2/2+V\), is stationary: the first two terms are \(+\beta vV'f\) and \(-\beta vV'f\), and the last bracket is \(vf-vf=0\). This fixes the noise strength.

## 3. Strong friction: diffusion in position

Define \(P=\int f\,dv\) and the flux \(j=\int vf\,dv\). Integrating (2) over \(v\) gives \(\partial_tP=-\partial_xj\). Multiplying (2) by \(v\) and integrating by parts gives

\[
\partial_tj=-\partial_x\!\int v^2f\,dv-\frac{V'}mP-\gamma j .
\]

Friction thermalizes the velocity in a time of order \(1/\gamma\). Near the barrier top, overdamped motion obeys \(\dot x=(\omega_b^2/\gamma)x\), so the density changes at a rate of order \(\omega_b^2/\gamma\), much smaller than \(\gamma\). To leading order, \(\partial_tj\) can then be dropped beside \(\gamma j\), and \(\int v^2f\,dv=P/(\beta m)\). Hence

\[
j=-D\,(\partial_xP+\beta V'P)=-D\,e^{-\beta V}\partial_x\big(e^{\beta V}P\big),\qquad D=\frac1{\beta m\gamma}. \tag{3}
\]

## 4. The rate as two integrals

Set \(V=0\) at the well minimum \(x_w\). Feed particles into the well and remove them at \(x_a\), beyond the barrier, where \(V\) is many \(k_BT\) below the top. The steady flux \(j\) is constant between the two points. Integrating (3), with \(P(x_a)=0\), gives

\[
P(x_w)=\frac jD\int_{x_w}^{x_a}e^{\beta V}dx .
\]

The well is nearly in equilibrium, so \(P(x)=P(x_w)e^{-\beta V(x)}\) there and its population is \(N=P(x_w)\int_{\rm well}e^{-\beta V}dx\). The escape rate is the flux per particle:

\[
k=\frac jN=\frac{D}{\displaystyle\int_{\rm well}e^{-\beta V}dx\int_{x_w}^{x_a}e^{\beta V}dx}. \tag{4}
\]

The mean time \(\tau(x)\) to reach \(x_a\) gives the same answer without a feed. After a step \(dt\), the remaining mean time must have fallen by \(dt\), so

\[
D\tau''-D\beta V'\tau'=-1,\quad\text{or}\quad \big(e^{-\beta V}\tau'\big)'=-\frac{e^{-\beta V}}D .
\]

With no flux from the far left and \(\tau(x_a)=0\), two integrations give

\[
\tau(x_w)=\frac1D\int_{x_w}^{x_a}dy\,e^{\beta V(y)}\int_{-\infty}^{y}dz\,e^{-\beta V(z)} . \tag{5}
\]

The outer integrand is concentrated at the barrier top, where the inner integral has already collected the whole well. Thus \(\tau=1/k\) to leading order.

## 5. Gaussian integrals and the next term

For \(\beta E_b\gg1\), expand \(V\) to second order at the two points that dominate (4):

\[
\int_{\rm well}e^{-\beta m\omega_w^2y^2/2}dy=\sqrt{\frac{2\pi}{\beta m\omega_w^2}},\qquad
e^{\beta E_b}\!\int e^{-\beta m\omega_b^2y^2/2}dy=e^{\beta E_b}\sqrt{\frac{2\pi}{\beta m\omega_b^2}} .
\]

Substitution gives

\[
k=\frac1{\beta m\gamma}\cdot\frac{\beta m\,\omega_w\omega_b}{2\pi}\,e^{-\beta E_b},
\]

which is (1). The temperature in \(D\) cancels against the thermal widths of well and barrier, so the prefactor depends on temperature only if \(\gamma\) does. A sharper barrier raises the rate because the stretch to be crossed by diffusion is shorter.

The example uses \(V=E_b(1-x^2/a^2)^2\), with minima at \(\pm a\). Its second derivatives are \(8E_b/a^2\) at a minimum and \(-4E_b/a^2\) at the top, so

\[
\omega_w^2=\frac{8E_b}{ma^2},\qquad \omega_b^2=\frac{4E_b}{ma^2}.
\]

Let \(b=\beta E_b\). Near the left minimum put \(x/a=-1+y\), which gives \(\beta V=b(4y^2-4y^3+y^4)\). The Gaussian part has variance \(1/(8b)\), hence \(\langle y^4\rangle=3/(64b^2)\) and \(\langle y^6\rangle=15/(512b^3)\). The well integral is multiplied by

\[
1-b\langle y^4\rangle+\tfrac12(4b)^2\langle y^6\rangle=1-\frac3{64b}+\frac{15}{64b}=1+\frac3{16b}.
\]

At the top, with \(s=x/a\), \(\beta V=b(1-2s^2+s^4)\) and the variance is \(1/(4b)\). The barrier integral is multiplied by \(1+b\langle s^4\rangle=1+3/(16b)\). Both stand in the denominator of (4), so

\[
k\to k\Big(1-\frac{3}{8b}\Big)\quad\text{to first order in }1/b. \tag{6}
\]

## 6. Finite friction

Now drop the assumption \(\gamma\gg\omega_b\), but keep the well in equilibrium. Near the top, placed at \(x=0\), \(V=E_b-m\omega_b^2x^2/2\). Write the stationary density as \(f=C\,\zeta(x,v)\,e^{-\beta H}\), with \(\zeta\to1\) on the well side (\(x\to-\infty\)) and \(\zeta\to0\) beyond. Since \(e^{-\beta H}\) itself solves (2), only derivatives of \(\zeta\) survive:

\[
-v\,\partial_x\zeta-\omega_b^2x\,\partial_v\zeta-\gamma v\,\partial_v\zeta+\frac{\gamma}{\beta m}\partial_v^2\zeta=0 .
\]

Try \(\zeta=\zeta(u)\) with \(u=v-cx\):

\[
\big[(c-\gamma)v-\omega_b^2x\big]\zeta'+\frac\gamma{\beta m}\zeta''=0 .
\]

The bracket is a multiple of \(u\) if \(c(c-\gamma)=\omega_b^2\). The positive root makes \(u\to+\infty\) on the well side. Call \(c-\gamma=\mu\); then

\[
\mu(\mu+\gamma)=\omega_b^2,\qquad \mu=\sqrt{\frac{\gamma^2}4+\omega_b^2}-\frac\gamma2 ,\qquad
\zeta'(u)=\sqrt{\frac{\beta m\mu}{2\pi\gamma}}\;e^{-\beta m\mu u^2/(2\gamma)} .
\]

The flux at \(x=0\), after one integration by parts, is

\[
j=Ce^{-\beta E_b}\!\int v\,\zeta\,e^{-\beta mv^2/2}dv=\frac{Ce^{-\beta E_b}}{\beta m}\int\zeta'(v)e^{-\beta mv^2/2}dv
=\frac{Ce^{-\beta E_b}}{\beta m}\sqrt{\frac{\mu}{\mu+\gamma}} .
\]

The square root equals \(\mu/\omega_b\), by the equation for \(\mu\). The harmonic well holds \(N=C\cdot2\pi/(\beta m\omega_w)\). Therefore

\[
k=\frac{\mu}{\omega_b}\,\frac{\omega_w}{2\pi}\,e^{-\beta E_b}. \tag{7}
\]

For large \(\gamma\), \(\mu=(\omega_b^2/\gamma)(1-\omega_b^2/\gamma^2+\dots)\). The first term restores (1) and the second gives its leading relative error from finite friction.

## 7. Where the formula fails

Count every forward crossing of the top in equilibrium. The velocity integral is \(\int_0^\infty v\,e^{-\beta mv^2/2}dv=1/(\beta m)\), and division by \(N\) gives the transition-state rate

\[
k_{\rm TS}=\frac{\omega_w}{2\pi}e^{-\beta E_b}.
\]

Each escape needs at least one forward crossing, and recrossings only add to the count. This is therefore a classical upper bound, up to the harmonic treatment of the well. Formula (1) equals \((\omega_b/\gamma)k_{\rm TS}\), so it must fail for \(\gamma<\omega_b\).

Very weak friction also undermines (7). A particle near the top loses the energy \(\gamma\oint p\,dx\) in one round trip of the well. For the quartic well, \(E_b-V=E_bs^2(2-s^2)\), so

\[
\oint p\,dx=2a\sqrt{2mE_b}\int_0^{\sqrt2}\!s\sqrt{2-s^2}\,ds=\frac83\,a\sqrt{mE_b}=\frac{16}3\frac{E_b}{\omega_b}, \tag{8}
\]

where the integral is \(2\sqrt2/3\) and \(a=(2/\omega_b)\sqrt{E_b/m}\). If the loss is not large compared with \(k_BT\), escape can empty the states near the top faster than the environment refills them, and the rate falls below (7).

Equation (2) was also diagonalized for the double well. With equal rates \(k\) in both directions, the population difference decays at \(2k\), so half the slowest decay rate is \(k\).

- At \(b=8\), \(\gamma/\omega_b=20\): \(k/k_{\rm TS}=0.0472\), against \(\mu/\omega_b=0.0499\). Correction (6) lowers the latter to 0.0475.
- At \(\gamma=\omega_b\): \(k/k_{\rm TS}=0.595\) for \(b=7\) and 0.607 for \(b=14\), approaching \(\mu/\omega_b=0.618\) as the barrier grows.
- At \(b=8\), \(\gamma/\omega_b=0.2\): \(k/k_{\rm TS}=0.80\), whereas (1) would give 5.

## 8. Quantum correction

Hydrogen is light, so quantum motion must be sized. Represent the friction by harmonic oscillators \(q_j\) coupled to \(X=\sqrt m\,x\), with potential \(\sum_j\tfrac12\omega_j^2(q_j-c_jX/\omega_j^2)^2\). For motion \(\propto e^{zt}\), \(q_j=c_jX/(z^2+\omega_j^2)\), and the bath force on \(X\) is

\[
-\sum_jc_j^2\Big(\frac1{\omega_j^2}-\frac1{z^2+\omega_j^2}\Big)X=-z\hat\gamma(z)X,\qquad \hat\gamma(z)=\sum_j\frac{c_j^2}{\omega_j^2}\frac z{z^2+\omega_j^2}.
\]

A dense bath with weight \(c_j^2/\omega_j^2\to(2\gamma/\pi)d\omega\) gives \(\hat\gamma=\gamma\). Let \(K\) be the matrix of second derivatives, with \(\kappa=\omega_w^2\) in the well and \(\kappa=-\omega_b^2\) at the top. Eliminating the bath gives

\[
\det(z^2+K)=\prod_j(z^2+\omega_j^2)\,\big[z^2+z\gamma+\kappa\big]. \tag{9}
\]

At the top the bracket vanishes at \(z=\mu\): there is one unstable mode, with the growth rate of Section 6.

A stable mode of frequency \(\Omega\) has quantum partition function \(1/[2\sinh(\beta\Omega/2)]\) and classical one \(1/(\beta\Omega)\). Their ratio is

\[
\frac{\beta\Omega/2}{\sinh(\beta\Omega/2)}=\prod_{n\ge1}\frac{\nu_n^2}{\nu_n^2+\Omega^2},\qquad \nu_n=\frac{2\pi n}\beta .
\]

The unstable mode crosses a parabola with transmission \(1/(1+e^{-2\pi\epsilon/\mu})\) at energy \(\epsilon\) from the top. This law was tested by integrating the Schrödinger equation at \(\epsilon/\mu=-0.3\), 0 and 0.4, with agreement within 0.003. Its thermal average relative to classical crossing, with \(y=e^{2\pi\epsilon/\mu}\) and \(r=\beta\mu/2\pi<1\), is

\[
\beta\int_{-\infty}^\infty\frac{e^{-\beta\epsilon}d\epsilon}{1+e^{-2\pi\epsilon/\mu}}=r\int_0^\infty\frac{y^{-r}dy}{1+y}=\frac{\pi r}{\sin\pi r}=\prod_{n\ge1}\frac{\nu_n^2}{\nu_n^2-\mu^2}.
\]

This is the stable-mode factor with \(\Omega^2=-\mu^2\). Classically, the thermal flux through the unstable mode, divided by the partition function of the well, gives the rate \((\mu/2\pi)\sqrt{\det K_{\rm well}/|\det K_{\rm top}|}\,e^{-\beta E_b}\). By (9) at \(z=0\) the root is \(\omega_w/\omega_b\), so this classical rate is (7). The quantum rate follows by multiplying with the barrier factors and dividing by the well factors. Using (9) at \(z=\nu_n\), the bath products cancel:

\[
\frac{k_{\rm quantum}}{k_{\rm classical}}=\prod_{n\ge1}\frac{\nu_n^2+\nu_n\gamma+\omega_w^2}{\nu_n^2+\nu_n\gamma-\omega_b^2}. \tag{10}
\]

It holds for a well in equilibrium and harmonic well and barrier regions, at temperatures above the crossover \(\mu/(2\pi k_B)\). At and below the crossover the thermal average diverges.

## 9. Worked example: a proton in gate oxide

Consider a proton hopping between oxygen sites in the oxide near a Si/SiO2 interface. The rough inputs are \(E_b=0.80\) eV, 2.50 Å between minima (\(a=1.25\) Å) and \(T=400\) K. The friction \(\hbar\gamma=1.00\) eV is chosen to meet the premise of (1).

The quartic potential gives \(\hbar\omega_w=0.1304\) eV and \(\hbar\omega_b=0.0922\) eV, so \(\gamma/\omega_b=10.8\). The prefactor is

\[
\frac{0.1304\times0.0922}{2\pi\times1.00}\ \text{eV}=0.00191\ \text{eV},\quad\text{or}\quad 2.9\times10^{12}\ \text{s}^{-1}.
\]

With \(k_BT=0.03447\) eV, \(b=23.2\) and \(e^{-b}=8.33\times10^{-11}\). The rate is \(k=242\ \text{s}^{-1}\).

Integral (5) gives 238 s\(^{-1}\), a ratio of 0.983 to the formula; correction (6) predicts 0.984. Finite friction multiplies the formula by 0.992. The quantum factor (10) is 1.29, a larger change than either correction. This value relies on friction without memory at the frequencies \(\hbar\nu_n\ge0.22\) eV, above the phonon range of the oxide. With a bath cutoff, \(\hat\gamma(z)=\gamma\omega_c/(\omega_c+z)\), the factor rises to 1.33 for \(\hbar\omega_c=3\) eV and 1.58 for 0.15 eV; the latter cutoff also changes the finite-friction factor from 0.992 to 1.05. The crossover temperature is 16 K at this friction.

**Field.** A field of 5 MV/cm along the hop, taken as the local field on charge \(+e\), lowers the barrier by \(5\times0.01\times1.25=0.0625\) eV, since 1 MV/cm is 0.01 V/Å. The simple estimate is \(e^{0.0625/0.03447}=6.1\); integral (5) in the tilted potential gives 5.9. The difference has two sources. To second order in the force \(F\), the barrier is higher by \(F^2/(2m\omega_b^2)+F^2/(2m\omega_w^2)=3(Fa)^2/(16E_b)=0.0009\) eV, which costs 2.6%. The minimum also moves towards the barrier by \(Fa^2/(8E_b)\), where \(V''\) is smaller by the fraction \(3Fa/(8E_b)=2.9\%\); this lowers \(\omega_w\), and with it the rate, by about 1.5%.

**Beside the real oxide.** Amorphous oxide has a spread of sites and barriers, and an error of 0.1 eV in \(E_b\), at fixed frequencies, changes the rate 18-fold at 400 K. Cooling to 300 K, with \(\gamma\) fixed, reduces it to 0.11 s\(^{-1}\). The quartic shape ties \(\hbar\omega_w\) to \(E_b\) and \(a\), and its 0.13 eV lies far below an O–H stretch of roughly 0.4 eV; a well mode of that frequency would raise the frictionless well factor given below from 1.71 to about 29. The chosen friction may also be far from realistic. If the proton's vibrational energy relaxes in roughly 1 ps, then \(\hbar\gamma=0.00066\) eV, some 1500 times below the chosen value, and \(\gamma/\omega_b=0.007\). Formula (1) would then give 140 times the transition-state rate and cannot be used. That rate, 2600 s\(^{-1}\), caps the classical result, so weaker friction can raise the 242 s\(^{-1}\) by at most a factor of about 11.

How far below this cap the weak-friction rate lies is not settled here. The energy loss per round trip from (8) is \(\tfrac{16}3\times0.80\times0.00714=0.030\) eV, or \(0.88\,k_BT\), so equilibrium near the top is doubtful. In this one-dimensional model, quantum motion acts the other way: without friction, and with the well still in equilibrium, (10) gives 2.35, the product of a factor 1.71 from the well's zero-point motion and a factor 1.37 from tunnelling. These are values for a harmonic well and a parabolic top; the quartic shape lowers the product by about 1%, to 2.32. The frictionless crossover lies at 170 K, below both temperatures considered.

For such a proton, (1) therefore describes the strong-friction limit of the model and is no forecast of the hopping rate. The numerical output lists the inputs and the main results.

## Computed values

```
barrier height: 0.80 eV
distance between minima: 2.50 angstrom
proton mass: 1836.15 electron masses
temperature: 400 K
thermal energy kT: 0.03447 eV
barrier/kT: 23.209
hbar*w_well: 0.1304 eV
hbar*w_bar: 0.0922 eV
chosen hbar*gamma: 1.000 eV
gamma/w_bar: 10.85
hbar*prefactor: 0.001913 eV
prefactor: 2.906e+12 1/s
Boltzmann factor: 8.326e-11
high-friction rate: 242.0 1/s
first-passage rate: 237.9 1/s
first-passage/formula: 0.9832
1-3kT/(8E_b): 0.9838
transition-state rate: 2624.8 1/s
hbar*mu: 0.008428 eV
finite-friction factor mu*gamma/w_bar^2: 0.9916
quantum factor, chosen friction: 1.295
quantum factor, no friction: 2.354
  of which zero-point part: 1.712
  of which tunnelling part: 1.375
crossover T, no friction: 170.3 K
crossover T, chosen friction: 15.6 K
rough weak-friction relaxation time: 1.0 ps
weak hbar*gamma: 0.000658 eV
weak gamma/w_bar: 0.00714
weak case, formula/transition-state: 140.1
weak case, energy loss per round trip: 0.0305 eV
weak case, energy loss/kT: 0.884
oxide field: 5.0 MV/cm
field barrier lowering: 0.0625 eV
field rate factor: 5.87
rate factor for 0.1 eV barrier error: 18.2
high-friction rate at 300 K: 0.1057 1/s
Phase-space tests (E_b/kT, gamma/w_bar, k/transition-state):
  8, 20: 0.04723; mu/w_bar 0.04988
  7, 1: 0.5954; mu/w_bar 0.6180
  14, 1: 0.6074; mu/w_bar 0.6180
  8, 0.2: 0.8025; high-friction formula 5.0
```
